# Charge transfer across a modulation-doped heterojunction and its thick-spacer limit: a numerical check

```python
"""Electron transfer across a modulation-doped heterojunction with a spacer.
Result under test (one occupied subband, which for the values used here needs a
spacer of more than roughly 10 nm; energies from the well band edge at the
interface):
  V = E0(n) + n/D + Q (n+Na) d/eb + Q (n+Na)^2/(2 eb ND),  V = offset - depth
and, for Na = 0, zero temperature and a charge-free spacer,
  n d -> eb V/Q for thick spacers.
n: channel sheet density, Na: acceptor depletion charge per area in the well
material, d: spacer, ND: net donor density, eb/ew: relative permittivities of
barrier/well, D: 2D density of states, Q = e^2/eps0.
Internal units: nm and eV. E0 comes from the trial function z exp(-b z/2).
The independent road is a Schroedinger-Poisson solver with donor statistics.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid, quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, ellipkm1

Q = sc.e / sc.epsilon_0 * 1e9                      # eV nm
H2 = sc.hbar**2 / sc.m_e / sc.e * 1e18             # hbar^2/m0, eV nm^2
KB = sc.k / sc.e                                   # eV/K
# rough typical values, GaAs / AlGaAs with about 35 % aluminium
OFFSET, DEPTH = 0.30, 0.10                         # eV
EB, EW = 12.0, 12.9
MB, MW = 0.096, 0.067
ND = 1e-3                                          # nm^-3 (1e18 cm^-3)
ACCEPTORS, BENDING = 1e-7, 1.5                     # nm^-3, eV
SURFACE = 0.8                                      # eV, surface barrier
COMP, DEGENERACY = 0.1, 2.0                        # compensation ratio, spin
DOS = MW / (np.pi * H2)                            # 1/(eV nm^2)
V0 = OFFSET - DEPTH
NA = np.sqrt(2 * EW * BENDING * ACCEPTORS / Q)     # nm^-2
TO11 = 1e3                                         # nm^-2 -> 1e11 cm^-2


def trial_b(n, na):
    return (12 * MW * Q / (EW * H2) * (na + 11 * n / 32)) ** (1 / 3)


def subband(n, na):
    b = trial_b(n, na)
    return H2 * b * b / (8 * MW) + Q / (EW * b) * (3 * na + 33 * n / 16)


def exchange(n):
    """Exchange shift at the Fermi level, strictly two-dimensional gas."""
    return -Q / (4 * np.pi * EW) * 2 * np.sqrt(2 * np.pi * n) / np.pi


def sheet(d, na=0.0, v=V0, with_exchange=False):
    top = EB * v / (Q * d)

    def balance(n):
        total = n + na
        extra = exchange(n) if with_exchange else 0.0
        return (subband(n, na) + n / DOS + extra + Q * total * d / EB
                + Q * total**2 / (2 * EB * ND) - v)
    return brentq(balance, 1e-12 * top, top, xtol=1e-30, rtol=1e-15)


def exponent(d, na):
    s = 1e-4
    return -np.log(sheet(d * (1 + s), na) / sheet(d * (1 - s), na)) / np.log(
        (1 + s) / (1 - s))


def schroedinger_poisson(d, na, temperature, h=0.5, width=150.0, finite=False):
    """Self-consistent solution over donor layer, spacer and well; E_F = 0.
    phi is the electrostatic energy; the barrier edge is phi + OFFSET."""
    n_don, n_sp, n_well = (int(round(x / h)) for x in (60.0, d, width))
    i0 = n_don + n_sp
    size = i0 + n_well + 1
    idx = np.arange(size)
    z = (idx - i0) * h
    eps = np.where(idx[:-1] < i0, EB, EW)
    mass = np.where(np.arange(size) < i0, MB, MW)
    step_band = np.where(idx < i0, OFFSET, 0.0)
    step_band[i0] = OFFSET / 2
    doped = np.where(idx < n_don, 1.0, 0.0)
    doped[n_don] = 0.5
    gross = ND / (1 - COMP)
    first = n_don + 1 if finite else i0 + 1
    reg = slice(first, size)
    kin = H2 / (2 * h * h)
    diag_kin = kin * (1 / mass[first - 1:size - 1] + 1 / mass[reg])
    off_kin = -kin / mass[first:size - 1]
    phi = np.where(z < 0, -V0 + (V0 - 0.06) * np.clip((z + d) / d, 0, 1),
                   -0.06 + 0.1 * (1 - np.exp(-np.maximum(z, 0) / 10))
                   + Q * na / EW * z)
    stages = sorted({max(temperature, 80.0), max(temperature, 20.0),
                     temperature}, reverse=True)
    for temp in stages:
        kt = KB * temp
        left = (DEPTH - OFFSET
                + kt * np.log(DEGENERACY * COMP / (1 - COMP)))
        final = temp == stages[-1]
        converged = False
        for _ in range(200 if final else 10):
            old = phi.copy()
            energy, psi = eigh_tridiagonal(
                diag_kin + old[reg] + step_band[reg], off_kin,
                select='i', select_range=(0, 7))
            weight = psi**2 / h

            def residual(p):
                ion = expit((p + OFFSET - DEPTH) / kt - np.log(DEGENERACY))
                rho = doped * gross * (ion - COMP)
                slope = doped * gross * ion * (1 - ion) / kt
                arg = -(energy[None, :] + (p - old)[reg][:, None]) / kt
                rho[reg] -= (weight * DOS * kt
                             * np.logaddexp(0, arg)).sum(axis=1)
                slope[reg] += (weight * DOS * expit(arg)).sum(axis=1)
                flux = eps * np.diff(p)
                f = np.empty(size)
                f[0] = left - p[0]
                f[1:-1] = np.diff(flux) - Q * h * h * rho[1:-1]
                f[-1] = Q * na * h - flux[-1] - Q * h * h * rho[-1] / 2
                return f, slope

            new = old.copy()
            f, slope = residual(new)
            for _ in range(60):
                ab = np.zeros((3, size))
                ab[0, 2:] = eps[1:]
                ab[2, :-1] = eps
                ab[1, 0] = -1.0
                ab[1, 1:-1] = -(eps[1:] + eps[:-1]) - Q * h * h * slope[1:-1]
                ab[1, -1] = -eps[-1] - Q * h * h * slope[-1] / 2
                move = solve_banded((1, 1), ab, -f)
                t, norm = 1.0, np.linalg.norm(f)
                f_try, s_try = residual(new + move)
                while (norm > 1e-12 and t > 1e-4
                       and np.linalg.norm(f_try) > norm * (1 - 0.1 * t)):
                    t /= 2
                    f_try, s_try = residual(new + t * move)
                new = new + t * move
                f, slope = f_try, s_try
                if np.max(np.abs(t * move)) < 1e-8:
                    break
            change = np.max(np.abs(new - old))
            if change < 2e-6:
                phi = new
                converged = True
                break
            phi = old + 0.5 * (new - old)          # damping for stability
    assert converged and np.linalg.norm(f) < 1e-8
    filling = DOS * kt * np.logaddexp(0, -energy / kt)
    n = filling.sum()
    ion = expit((phi + OFFSET - DEPTH) / kt - np.log(DEGENERACY))
    donors = (doped * gross * (ion - COMP))[1:].sum() * h
    assert abs(donors - n - na) < 0.01 * (n + na)  # charge neutrality
    return n, energy, 1 - filling[0] / max(n, 1e-300)


# --- trial-function energy from quadrature and numerical minimization
def trial_parts(b, n, na):
    zz = np.linspace(0, 40 / b, 8001)
    psi = np.sqrt(b**3 / 2) * zz * np.exp(-b * zz / 2)
    rho = psi**2
    kinetic = H2 / (2 * MW) * trapezoid(np.gradient(psi, zz)**2, zz)
    beyond = 1 - cumulative_trapezoid(rho, zz, initial=0)
    own = Q * n / EW * cumulative_trapezoid(beyond, zz, initial=0)
    return (kinetic, Q * na / EW * trapezoid(rho * zz, zz),
            trapezoid(rho * own, zz))


for n_t, na_t in ((4e-3, 0.0), (4e-3, NA), (2e-4, NA)):
    def total_energy(b):
        k_, a_, s_ = trial_parts(b, n_t, na_t)
        return k_ + a_ + s_ / 2
    guess = trial_b(n_t, na_t)
    best = minimize_scalar(total_energy, bounds=(0.3 * guess, 3 * guess),
                           method='bounded', options={'xatol': 1e-8}).x
    assert abs(best / guess - 1) < 2e-3
    assert abs(sum(trial_parts(best, n_t, na_t)) / subband(n_t, na_t) - 1) < 2e-3
    if na_t == 0:
        assert abs(sum(trial_parts(best, n_t, 0.0))
                   / (5 * H2 * best**2 / (8 * MW)) - 1) < 5e-3

# --- exchange integral over the Fermi disc, seen from its rim (units of k_F)
disc = quad(lambda q: 4 * q / (1 + q) * ellipkm1(((1 - q) / (1 + q))**2),
            0, 1)[0]
direct = -Q / (4 * np.pi * EW) * np.sqrt(2 * np.pi * 4e-3) * disc / (2 * np.pi)
assert abs(direct / exchange(4e-3) - 1) < 1e-5

# --- exponent formula against finite differences, no acceptors
for d in (20.0, 200.0, 2000.0):
    n = sheet(d)
    s_drop, p_drop = Q * n * d / EB, Q * n * n / (2 * EB * ND)
    formula = s_drop / (s_drop + 2 * subband(n, 0) / 3 + n / DOS + 2 * p_drop)
    assert abs(formula - exponent(d, 0.0)) < 1e-5

# --- leading correction to the 1/d law, far in the mathematical limit
d_far = 1e9
n_far = EB * V0 / (Q * d_far)
lead = (1 - sheet(d_far) / n_far) / (subband(n_far, 0) / V0)
assert abs(lead - 1) < 5e-3

# --- closed form of the balance
D0 = 20.0
n0 = sheet(D0, NA)
e0 = subband(n0, NA)
root = -ND * D0 + np.sqrt((ND * D0)**2 + 2 * EB * ND * (V0 - e0 - n0 / DOS) / Q)
assert abs(root / (n0 + NA) - 1) < 1e-9

# --- density against the self-consistent solver, with acceptors
spacers = (10.0, 20.0, 40.0, 80.0)
solver = {d: schroedinger_poisson(d, NA, 4.2)[0] for d in spacers}
for d in spacers:
    assert abs(solver[d] / sheet(d, NA) - 1) < 0.05   # trial-function error

# --- 1/d law against the solver, without acceptors
ideal = {d: schroedinger_poisson(d, 0.0, 4.2, width=200.0)
         for d in (300.0, 600.0)}
for d in ideal:
    assert abs(ideal[d][0] / sheet(d) - 1) < 0.015
slope_solver = np.log(ideal[300.0][0] / ideal[600.0][0]) / np.log(2)
slope_formula = np.log(sheet(300.0) / sheet(600.0)) / np.log(2)
assert abs(slope_solver - slope_formula) < 0.015
assert 0.9 < slope_solver < 1.0

# --- cutoff thickness: channel filled below it, empty above it
b_c = trial_b(0.0, NA)
e_c = 3 * H2 * b_c**2 / (8 * MW)
d_cut = EB * (V0 - e_c) / (Q * NA) - NA / (2 * ND)
below = schroedinger_poisson(round(0.8 * d_cut), NA, 4.2)[0]
above = schroedinger_poisson(round(1.2 * d_cut), NA, 4.2)[0]
assert below > 0.05 * NA and above < 1e-6 * NA

# --- sizes of neglected effects at the example spacer
hard, levels, upper = schroedinger_poisson(D0, NA, 4.2, h=0.25)
soft = schroedinger_poisson(D0, NA, 4.2, h=0.25, finite=True)[0]
soft_coarse = schroedinger_poisson(D0, NA, 4.2, h=0.5, finite=True)[0]
soft_wide = schroedinger_poisson(D0, NA, 4.2, h=0.5, width=200.0,
                                 finite=True)[0]
warm = schroedinger_poisson(D0, NA, 130.0)[0]
assert abs(soft_coarse / soft - 1) < 0.01
assert abs(soft_wide / soft_coarse - 1) < 0.005


def free_density(temp):
    kt = KB * temp
    edge = DEPTH + kt * np.log(DEGENERACY * COMP / (1 - COMP))
    return 2 * (MB * kt / (2 * np.pi * H2))**1.5 * np.exp(-edge / kt) * 1e21


n_one = brentq(lambda n: 3 * Q * n / (EW * trial_b(n, 0)) - subband(n, 0)
               - n / DOS, 1e-8, 1e-2)
d_one = (V0 - subband(n_one, 0) - n_one / DOS
         - Q * n_one**2 / (2 * EB * ND)) * EB / (Q * n_one)
n_x = brentq(lambda n: subband(n, 0) + n / DOS + exchange(n), 1e-13, 1e-3,
             xtol=1e-20)

u = "1e11 cm^-2"
print(f"offset {OFFSET:.2f} eV, donor depth {DEPTH:.2f} eV, V {V0:.2f} eV")
print(f"permittivity: barrier {EB:.1f}, well {EW:.1f}")
print(f"mass: barrier {MB:.3f}, well {MW:.3f} m0")
print(f"net donors {ND*1e21:.1e} cm^-3, compensation {COMP:.2f}")
print(f"acceptors {ACCEPTORS*1e21:.1e} cm^-3, bending {BENDING:.1f} eV")
print(f"depletion charge Na {NA*TO11:.3f} {u}")
print(f"e^2/eps0 {Q:.4f} eV nm, hbar^2/m0 {H2:.5f} eV nm^2")
print(f"density of states D {DOS*TO11/1e3:.3f} {u}/meV")
print(f"EXAMPLE spacer {D0:.0f} nm: n {n0*TO11:.3f} {u}")
print(f"trial parameter b {trial_b(n0, NA):.4f} nm^-1")
print(f"depleted donor width {(n0+NA)/ND:.2f} nm")
print(f"subband E0 {e0*1e3:.1f} meV, filling n/D {n0/DOS*1e3:.1f} meV")
print(f"spacer drop {Q*(n0+NA)*D0/EB*1e3:.1f} meV")
print(f"donor drop {Q*(n0+NA)**2/(2*EB*ND)*1e3:.1f} meV")
print(f"limit law eb V/(e^2 d) {EB*V0/(Q*D0)*TO11:.3f} {u}")
print(f"TABLE with Na: d nm, n and limit law in {u}, exponent")
for d in (5.0, 10.0, 20.0, 40.0, 80.0, 160.0):
    print(f"  {d:5.0f} {sheet(d, NA)*TO11:8.3f} {EB*V0/(Q*d)*TO11:8.3f}"
          f" {exponent(d, NA):7.3f}")
print(f"solver, hard wall, 4.2 K, with Na: d nm, n {u}")
for d in spacers:
    print(f"  {d:5.0f} {solver[d]*TO11:8.3f}")
print(f"TABLE Na=0: d nm, n {u}, n/limit law, exponent")
for d in (200.0, 300.0, 600.0, 2000.0, 6000.0):
    n = sheet(d)
    print(f"  {d:5.0f} {n*TO11:9.5f} {n*Q*d/(EB*V0):7.4f}"
          f" {exponent(d, 0.0):7.4f}")
print(f"limit of n d {EB*V0/Q*TO11:.2f} {u} nm")
print(f"solver Na=0: n(300 nm) {ideal[300.0][0]*TO11:.5f} {u}")
print(f"solver Na=0: n(600 nm) {ideal[600.0][0]*TO11:.5f} {u}")
print(f"exponent 300-600 nm: solver {slope_solver:.4f},"
      f" formula {slope_formula:.4f}")
print(f"solver Na=0, 300 nm: upper-subband share in this cell {ideal[300.0][2]:.3f}")
print(f"Na=0 one-subband bound, crude trial-function value (n about twice too high): n {n_one*TO11:.3f} {u}, d {d_one:.0f} nm")
print(f"cutoff spacer with Na {d_cut:.0f} nm, E0(n=0) {e_c*1e3:.1f} meV")
print(f"solver n at 0.8 cutoff {below*TO11:.3f} {u}")
print(f"solver n at 1.2 cutoff {above*TO11:.1e} {u}")
print(f"NEGLECTED at {D0:.0f} nm, shifts of n in {u}:")
print(f"  trial function (solver - formula) {(hard-n0)*TO11:+.3f}")
print(f"  barrier penetration {(soft-hard)*TO11:+.3f}")
print(f"  130 K instead of 4.2 K {(warm-solver[D0])*TO11:+.3f}")
print(f"  exchange, 2D estimate {(sheet(D0,NA,V0,True)-n0)*TO11:+.3f}")
print(f"  donor depth 0.05 eV less {(sheet(D0,NA,V0+0.05)-n0)*TO11:+.3f}")
print(f"  donor depth 0.05 eV more {(sheet(D0,NA,V0-0.05)-n0)*TO11:+.3f}")
print(f"solver with penetration n {soft*TO11:.3f} {u}")
print(f"mesh shift 0.5->0.25 nm {(soft-soft_coarse)*TO11:+.4f} {u}")
print(f"cell shift 150->200 nm {(soft_wide-soft_coarse)*TO11:+.4f} {u}")
print(f"second subband minus E_F {levels[1]*1e3:.1f} meV, share {upper:.4f}")
print(f"strictly two-dimensional exchange equals E0+n/D (Na=0) at n {n_x*1e14:.1e} cm^-2")
print(f"free barrier electrons, Gamma valley only, donor occupation kept at its low-temperature value: 130 K {free_density(130):.1e},"
      f" 300 K {free_density(300):.1e} cm^-3")
print(f"spacer field {Q*(n0+NA)/EB*10:.4f} MV/cm")
print(f"surface depletion {np.sqrt(2*EB*(SURFACE-DEPTH)/(Q*ND)):.1f} nm"
      f" for a {SURFACE:.1f} eV surface barrier")
print("OK")
```

Output:

```
offset 0.30 eV, donor depth 0.10 eV, V 0.20 eV
permittivity: barrier 12.0, well 12.9
mass: barrier 0.096, well 0.067 m0
net donors 1.0e+18 cm^-3, compensation 0.10
acceptors 1.0e+14 cm^-3, bending 1.5 eV
depletion charge Na 0.462 1e11 cm^-2
e^2/eps0 18.0951 eV nm, hbar^2/m0 0.07620 eV nm^2
density of states D 0.280 1e11 cm^-2/meV
EXAMPLE spacer 20 nm: n 3.554 1e11 cm^-2
trial parameter b 0.2921 nm^-1
depleted donor width 4.02 nm
subband E0 54.0 meV, filling n/D 12.7 meV
spacer drop 121.1 meV
donor drop 12.2 meV
limit law eb V/(e^2 d) 6.632 1e11 cm^-2
TABLE with Na: d nm, n and limit law in 1e11 cm^-2, exponent
      5    6.857   26.526   0.274
     10    5.324   13.263   0.467
     20    3.554    6.632   0.703
     40    2.004    3.316   0.955
     80    0.926    1.658   1.309
    160    0.280    0.829   2.462
solver, hard wall, 4.2 K, with Na: d nm, n 1e11 cm^-2
     10    5.349
     20    3.567
     40    2.009
     80    0.929
TABLE Na=0: d nm, n 1e11 cm^-2, n/limit law, exponent
    200   0.60519  0.9126  0.9347
    300   0.41279  0.9337  0.9516
    600   0.21192  0.9587  0.9706
   2000   0.06511  0.9818  0.9874
   6000   0.02191  0.9914  0.9941
limit of n d 132.63 1e11 cm^-2 nm
solver Na=0: n(300 nm) 0.41295 1e11 cm^-2
solver Na=0: n(600 nm) 0.21210 1e11 cm^-2
exponent 300-600 nm: solver 0.9612, formula 0.9619
solver Na=0, 300 nm: upper-subband share in this cell 0.028
Na=0 one-subband bound, crude trial-function value (n about twice too high): n 0.893 1e11 cm^-2, d 131 nm
cutoff spacer with Na 265 nm, E0(n=0) 15.4 meV
solver n at 0.8 cutoff 0.110 1e11 cm^-2
solver n at 1.2 cutoff 1.0e-44 1e11 cm^-2
NEGLECTED at 20 nm, shifts of n in 1e11 cm^-2:
  trial function (solver - formula) +0.012
  barrier penetration +0.203
  130 K instead of 4.2 K -0.004
  exchange, 2D estimate +0.225
  donor depth 0.05 eV less +1.021
  donor depth 0.05 eV more -1.039
solver with penetration n 3.770 1e11 cm^-2
mesh shift 0.5->0.25 nm +0.0024 1e11 cm^-2
cell shift 150->200 nm -0.0000 1e11 cm^-2
second subband minus E_F 4.3 meV, share 0.0000
strictly two-dimensional exchange equals E0+n/D (Na=0) at n 3.4e+07 cm^-2
free barrier electrons, Gamma valley only, donor occupation kept at its low-temperature value: 130 K 1.3e+14, 300 K 7.0e+16 cm^-3
spacer field 0.0606 MV/cm
surface depletion 30.5 nm for a 0.8 eV surface barrier
OK
```
